# When a straight flat-band plot gives the wrong gate work function: verification in Python

```python
"""
Result under test: a flat-band voltage that is exactly linear in equivalent
oxide thickness (EOT) can extrapolate to a wrong gate work function.
If the Si/SiO2 interface charge is Q = Q0 + A/EOT, the line is straight and
the extracted work function is PHI_M - A/eps_ox (energies in eV).
Mechanism: in a hot step, defects at the interface pin the Fermi level at
depth PHI_0 below vacuum; their charge is then frozen. This predicts
  Q = eps_ox (PHI_M - PHI_0)/EOT - Q_Si(PHI_0),
  V_FB = PHI_0 - Phi_s + Q_Si(PHI_0) EOT/eps_ox,
where Phi_s is the bulk silicon Fermi depth at the measuring temperature and
Q_Si is the silicon space charge during the hot step.
Internal units: nm, V, eV, elementary charges. Permittivity: e/(V nm).
Independent road: nonlinear finite-volume Poisson solution of the full stack.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq

EPS0 = const.epsilon_0 / const.e * 1e-9
K_OX, K_HK, K_SI = 3.9, 20.0, 11.7
EPS_OX = K_OX * EPS0
PHI_M, PHI_0 = 4.90, 4.60          # rough Mo value; assumed defect level
CHI_SI = 4.05                      # rough silicon electron affinity, eV; held fixed as the gap shrinks
DOPING = 1e17 * 1e-21              # acceptors per nm^3
T_HOT, T_COLD = 1000.0, 300.0
T_HK = 2.0
IL = np.arange(1.0, 7.0)
EOT = IL + T_HK * K_OX / K_HK
PINNED = 1e18 * 1e-14              # defects per nm^2 eV: pinned limit
TO_CM2 = 1e14


def silicon(temp):
    """kT, electron and hole density, Fermi depth, valence density of states."""
    kt = const.k * temp / const.e
    gap = 1.17 - 4.73e-4 * temp**2 / (temp + 636.0)
    nc = 2.9e19 * 1e-21 * (temp / 300.0)**1.5
    nv = 2.7e19 * 1e-21 * (temp / 300.0)**1.5
    ni2 = nc * nv * np.exp(-gap / kt)
    holes = DOPING / 2 + np.sqrt(DOPING**2 / 4 + ni2)
    depth = CHI_SI + gap - kt * np.log(nv / holes)
    return kt, ni2 / holes, holes, depth, nv


def surface_potential(gate_pot, t_hk, t_il, temp, sheet=0.0, dos=0.0, refine=1):
    """Solve Poisson's equation; potential is zero in the silicon bulk."""
    kt, n0, p0, depth, _ = silicon(temp)
    m = 8 * refine
    h_si = 0.05 / refine * 1.02**(np.arange(242 * refine) / refine)
    h = np.concatenate([np.full(m, t_hk / m), np.full(m, t_il / m), h_si])
    eps = EPS0 * np.concatenate([np.full(m, K_HK), np.full(m, K_OX),
                                 np.full(h_si.size, K_SI)])
    link = eps / h
    s = 2 * m                                   # Si/SiO2 interface node
    vol = np.zeros(h.size + 1)
    vol[s:-1] += h_si / 2
    vol[s + 1:] += h_si / 2
    pot = np.zeros(h.size + 1)
    pot[:s + 1] = np.linspace(gate_pot, 0.0, s + 1)
    for _ in range(500):
        p = p0 * np.exp(-pot / kt)
        n = n0 * np.exp(pot / kt)
        charge = vol * (p - n - DOPING)
        slope = -vol * (p + n) / kt
        charge[s] += sheet + dos * (depth - pot[s] - PHI_0)
        slope[s] -= dos
        flux = link * np.diff(pot)
        residual = flux[:-1] - flux[1:] - charge[1:-1]
        band = np.zeros((3, h.size - 1))
        band[0, 1:] = -link[1:-1]
        band[1] = link[:-1] + link[1:] - slope[1:-1]
        band[2, :-1] = -link[1:-1]
        step = solve_banded((1, 1), band, -residual)
        size = np.max(np.abs(step))
        pot[1:-1] += step * min(1.0, 0.1 / max(size, 1e-30))
        if size < 1e-10:
            return pot[s]
    raise RuntimeError("Poisson iteration did not converge")


def frozen_charge(phi_m, t_hk, t_il, dos, refine=1):
    """Defect charge at the hot step, gate and silicon at one Fermi level."""
    depth = silicon(T_HOT)[3]
    psi = surface_potential(depth - phi_m, t_hk, t_il, T_HOT,
                            dos=dos, refine=refine)
    return dos * (depth - psi - PHI_0)


def flat_band(phi_m, t_hk, t_il, sheet, refine=1):
    """Gate voltage at which the silicon surface potential vanishes."""
    phi_ms = phi_m - silicon(T_COLD)[3]
    eot = t_il + t_hk * K_OX / K_HK
    width = 0.2 + abs(sheet) * eot / EPS_OX

    def bending(v_gate):
        return surface_potential(v_gate - phi_ms, t_hk, t_il, T_COLD,
                                 sheet=sheet, refine=refine)
    return brentq(bending, phi_ms - width, phi_ms + width, xtol=1e-11)


def series(phi_m, charges, refine=1):
    return np.array([flat_band(phi_m, T_HK, t, q, refine)
                     for t, q in zip(IL, charges)])


def hot_charges(phi_m, dos, refine=1):
    return np.array([frozen_charge(phi_m, T_HK, t, dos, refine) for t in IL])


def line(v):
    """Slope, extracted work function, largest residual, 1 - R^2."""
    slope, intercept = np.polyfit(EOT, v, 1)
    res = v - slope * EOT - intercept
    lack = np.sum(res**2) / np.sum((v - v.mean())**2)
    return slope, intercept + silicon(T_COLD)[3], np.max(np.abs(res)), lack


def silicon_charge(fermi_depth):
    """Hot-step silicon charge from the first integral of Poisson's equation."""
    kt, n0, p0, depth, _ = silicon(T_HOT)
    u = (depth - fermi_depth) / kt
    total = p0 * (np.exp(-u) + u - 1) + n0 * (np.exp(u) - u - 1)
    return -np.sign(u) * np.sqrt(2 * K_SI * EPS0 * kt * max(total, 0.0))


phi_s = silicon(T_COLD)[3]
q_si = silicon_charge(PHI_0)

# Pinned limit: charge, flat-band voltage and straight line
q_pin = hot_charges(PHI_M, PINNED)
v_pin = series(PHI_M, q_pin)
q_formula = EPS_OX * (PHI_M - PHI_0) / EOT - q_si
v_formula = PHI_0 - phi_s + q_si * EOT / EPS_OX
err_q = np.max(np.abs(q_pin - q_formula))
err_v = np.max(np.abs(v_pin - v_formula))
fit_pin = line(v_pin)
assert err_q < 2e-3 * np.max(np.abs(q_formula))
assert err_v < 5e-4
assert fit_pin[2] < 2e-5 and fit_pin[3] < 1e-6
assert abs(fit_pin[1] - PHI_0) < 5e-4
assert abs(fit_pin[1] - PHI_M) > 0.25

# Mesh convergence
fit_fine = line(series(PHI_M, hot_charges(PHI_M, PINNED, 2), 2))
mesh_shift = fit_fine[1] - fit_pin[1]
mesh_slope = fit_fine[0] - fit_pin[0]
assert abs(mesh_shift) < 5e-4 and abs(mesh_slope) < 5e-4

# Another metal: pinned hot-step line stays, common-charge line moves
PHI_OTHER = 4.40
fit_other = line(series(PHI_OTHER, hot_charges(PHI_OTHER, PINNED)))
common = np.full(IL.size, q_pin[0])
fit_common = line(series(PHI_M, common))
fit_common_other = line(series(PHI_OTHER, common))
assert abs(fit_other[1] - fit_pin[1]) < 5e-4
assert abs(fit_common[1] - PHI_M) < 1e-5
assert abs(fit_common_other[1] - PHI_OTHER) < 1e-5

# Half of the frozen charge relaxes: still straight, half the error
fit_half = line(series(PHI_M, 0.5 * q_pin))
assert fit_half[2] < 2e-5
assert abs(fit_half[1] - (PHI_M + PHI_0) / 2) < 5e-4

# Other thickness laws do bend the plot
bends = {}
for power in (0.5, 2.0):
    bends[power] = line(series(PHI_M, q_pin[0] * (EOT[0] / EOT)**power))
    assert bends[power][2] > 5e-3

# Finite defect density, checked against scalar charge neutrality
finite = {}
for dos_cm in (1e13, 1e14, 1e15):
    dos = dos_cm / TO_CM2
    v_num = series(PHI_M, hot_charges(PHI_M, dos))
    v_ref = []
    for t in EOT:
        fermi = brentq(lambda f: EPS_OX / t * (PHI_M - f) - dos * (f - PHI_0)
                       - silicon_charge(f), 4.2, 5.0, xtol=1e-13)
        v_ref.append(fermi - phi_s + silicon_charge(fermi) * t / EPS_OX)
    assert np.max(np.abs(v_num - np.array(v_ref))) < 5e-4
    finite[dos_cm] = line(v_num)
assert finite[1e15][2] < finite[1e14][2] < 0.02
assert PHI_M - finite[1e14][1] > 0.2

# Mathematical thin limit at finite density: the true value returns
t_tiny = 0.01
q_tiny = frozen_charge(PHI_M, t_tiny, t_tiny, 1e14 / TO_CM2)
phi_tiny = flat_band(PHI_M, t_tiny, t_tiny, q_tiny) + phi_s
eot_tiny = t_tiny * (1 + K_OX / K_HK)
assert abs(phi_tiny - PHI_M) < 0.03

# Sizes of neglected effects
kt_hot, _, p_hot, depth_hot, nv_hot = silicon(T_HOT)
degeneracy = p_hot * np.exp((PHI_0 - depth_hot) / kt_hot) / nv_hot
field_cold = 10 * np.max(np.abs(q_pin)) / EPS_OX
field_hot = 10 * (PHI_M - PHI_0) / EOT[0]
use_shift = -(silicon(358.0)[3] - phi_s)
hk_shift = -1e12 / TO_CM2 * (T_HK * K_OX / K_HK) / EPS_OX
trap_shift = -1e11 / TO_CM2 * (phi_s - PHI_0) * EOT[-1] / EPS_OX


def decay(mass, barrier):
    return np.sqrt(2 * mass * const.m_e * barrier * const.e) / const.hbar * 1e-9


# rough affinities 0.95 and 2.0 eV, rough masses 0.45 and 0.15
action = decay(0.45, PHI_M - 0.95) * IL[0] + decay(0.15, PHI_M - 2.0) * T_HK
length = IL[0] + T_HK
leak = (const.e**2 / const.h * action / length / (2 * np.pi * length)
        * np.exp(-2 * action) * 1e14)           # S/cm^2
cap = EPS_OX / EOT[0] * const.e * 1e14          # F/cm^2
leak_ratio = leak / (2 * np.pi * 1e5 * cap)
assert degeneracy < 0.1 and leak_ratio < 0.1 and field_cold < 5

print(f"Gate work function (Mo, rough): {PHI_M:.2f} eV")
print(f"Assumed defect neutral level depth: {PHI_0:.2f} eV")
print(f"HfO2: {T_HK:.1f} nm, relative permittivity {K_HK:.0f} (rough)")
print(f"SiO2 and Si relative permittivity: {K_OX:.1f}, {K_SI:.1f}")
print(f"Acceptor density: {DOPING*1e21:.1e} cm^-3")
print(f"Hot step and measurement: {T_HOT:.0f} K, {T_COLD:.0f} K")
print(f"Si Fermi depth, measurement: {phi_s:.4f} eV")
print(f"Si Fermi depth, hot step, fixed Si affinity: {depth_hot:.4f} eV")
print(f"True Phi_m - Phi_s: {PHI_M-phi_s:.4f} eV")
print(f"Hot-step silicon charge Q_Si/q: {q_si*TO_CM2:.3e} cm^-2")
print(f"Coefficient A/q: {EPS_OX*(PHI_M-PHI_0)*TO_CM2:.3e} cm^-2 nm")
print("Pinned series: SiO2 nm | EOT nm | Q/q cm^-2 | V_FB V")
for t, e, q, v in zip(IL, EOT, q_pin, v_pin):
    print(f"  {t:.1f} | {e:.2f} | {q*TO_CM2:+.3e} | {v:+.4f}")
print(f"Largest solver-formula gap, charge: {err_q*TO_CM2:.1e} cm^-2")
print(f"Largest solver-formula gap, V_FB: {err_v*1e3:.4f} mV")
print(f"Pinned line slope: {fit_pin[0]*1e3:.2f} mV/nm")
print(f"Charge read from slope: {-fit_pin[0]*EPS_OX*TO_CM2:.3e} cm^-2")
print(f"Pinned line intercept: {fit_pin[1]-phi_s:.4f} V")
print(f"Extracted work function: {fit_pin[1]:.4f} eV")
print(f"Error of extraction: {fit_pin[1]-PHI_M:.4f} eV")
print(f"Largest residual: {fit_pin[2]*1e3:.5f} mV; 1-R^2: {fit_pin[3]:.1e}")
print(f"Mesh halving, work function shift: {mesh_shift*1e3:.5f} meV")
print(f"Mesh halving, slope shift: {mesh_slope*1e3:.5f} mV/nm")
print(f"Other metal {PHI_OTHER:.2f} eV, pinned hot series: {fit_other[1]:.4f} eV")
print(f"Mo, common frozen charge: {fit_common[1]:.4f} eV")
print(f"Other metal, common charge: {fit_common_other[1]:.4f} eV")
print(f"Half the charge relaxed: {fit_half[1]:.4f} eV")
for power, f in bends.items():
    print(f"Charge ~ EOT^-{power:.1f}: largest residual {f[2]*1e3:.1f} mV")
print("Finite D cm^-2 eV^-1 | extracted eV | residual mV | 1-R^2")
for d, f in finite.items():
    print(f"  {d:.0e} | {f[1]:.4f} | {f[2]*1e3:.2f} | {f[3]:.1e}")
print(f"D=1e14, EOT {eot_tiny:.4f} nm: V_FB+Phi_s = {phi_tiny:.4f} eV")
print(f"Largest SiO2 field at flat band, pinned Mo series: {field_cold:.2f} MV/cm")
print(f"Largest SiO2 field in hot step, pinned Mo series: {field_hot:.2f} MV/cm")
print(f"Hot-step surface holes / valence DOS, pinned limit: {degeneracy:.4f}")
print(f"V_FB shift from 300 K to 358 K, fixed Si affinity: {use_shift*1e3:.1f} mV")
print(f"Shift by 1e12 cm^-2 added at HfO2/SiO2 after hot step: {hk_shift*1e3:.1f} mV")
print(f"Shift by 1e11 cm^-2 eV^-1 active traps: {trap_shift*-1e3:.1f} mV"
      " (thickest, magnitude)" if trap_shift < 0 else
      f"Active-trap shift: {trap_shift*1e3:.1f} mV")
print(f"Tunnel conductance / (omega C), 100 kHz: {leak_ratio:.1e}")
print("every check passed")
```

Output:

```
Gate work function (Mo, rough): 4.90 eV
Assumed defect neutral level depth: 4.60 eV
HfO2: 2.0 nm, relative permittivity 20 (rough)
SiO2 and Si relative permittivity: 3.9, 11.7
Acceptor density: 1.0e+17 cm^-3
Hot step and measurement: 1000 K, 300 K
Si Fermi depth, measurement: 5.0298 eV
Si Fermi depth, hot step, fixed Si affinity: 4.4977 eV
True Phi_m - Phi_s: -0.1298 eV
Hot-step silicon charge Q_Si/q: 1.359e+12 cm^-2
Coefficient A/q: 6.466e+12 cm^-2 nm
Pinned series: SiO2 nm | EOT nm | Q/q cm^-2 | V_FB V
  1.0 | 1.39 | +3.293e+12 | -0.3422
  2.0 | 2.39 | +1.347e+12 | -0.2791
  3.0 | 3.39 | +5.485e+11 | -0.2161
  4.0 | 4.39 | +1.141e+11 | -0.1530
  5.0 | 5.39 | -1.592e+11 | -0.0900
  6.0 | 6.39 | -3.469e+11 | -0.0269
Largest solver-formula gap, charge: 2.0e+08 cm^-2
Largest solver-formula gap, V_FB: 0.0277 mV
Pinned line slope: 63.04 mV/nm
Charge read from slope: -1.359e+12 cm^-2
Pinned line intercept: -0.4298 V
Extracted work function: 4.6000 eV
Error of extraction: -0.3000 eV
Largest residual: 0.00084 mV; 1-R^2: 2.3e-11
Mesh halving, work function shift: -0.00000 meV
Mesh halving, slope shift: -0.00346 mV/nm
Other metal 4.40 eV, pinned hot series: 4.6000 eV
Mo, common frozen charge: 4.9000 eV
Other metal, common charge: 4.4000 eV
Half the charge relaxed: 4.7500 eV
Charge ~ EOT^-0.5: largest residual 13.2 mV
Charge ~ EOT^-2.0: largest residual 38.3 mV
Finite D cm^-2 eV^-1 | extracted eV | residual mV | 1-R^2
  1e+13 | 4.8182 | 7.50 | 2.5e-02
  1e+14 | 4.6626 | 5.58 | 1.6e-03
  1e+15 | 4.6077 | 0.80 | 2.3e-05
D=1e14, EOT 0.0120 nm: V_FB+Phi_s = 4.8845 eV
Largest SiO2 field at flat band, pinned Mo series: 1.53 MV/cm
Largest SiO2 field in hot step, pinned Mo series: 2.16 MV/cm
Hot-step surface holes / valence DOS, pinned limit: 0.0215
V_FB shift from 300 K to 358 K, fixed Si affinity: 51.7 mV
Shift by 1e12 cm^-2 added at HfO2/SiO2 after hot step: -18.1 mV
Shift by 1e11 cm^-2 eV^-1 active traps: 12.7 mV (thickest, magnitude)
Tunnel conductance / (omega C), 100 kHz: 9.4e-04
every check passed
```
